# Sauter–Schwinger pair creation from the Dirac equation in a uniform field: test program

```python
"""
Sauter-Schwinger pair creation in a uniform electric field, constant in time.

Result under test: a filled negative-energy Dirac state of transverse
momentum p_perp ends in a positive-energy state with probability
    N = exp(-pi*lam),  lam = (m^2 c^4 + c^2 p_perp^2)/(hbar c e F),
which is exp(-pi*Fc/F) at p_perp = 0, with Fc = m^2 c^3/(e hbar).

Symbols: F field strength, f = F/Fc, tau scaled kinetic momentum along the
force (also the scaled time), a and b the two spinor components,
D_nu the parabolic cylinder function.  Natural units: hbar = c = m = 1.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

mp.mp.dps = 25

# ---------- full four-component Dirac equation, integrated in time ----------
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
alpha_x, alpha_y, alpha_z = [np.kron(pauli[0], s) for s in pauli]
beta = np.kron(pauli[2], np.eye(2))


def dirac_transfer(f, px, py, k):
    """Pair probabilities of the two spin states from the 4x4 equation."""
    static = alpha_x * px + alpha_y * py + beta + alpha_z * k
    t_end = 30.0 / np.sqrt(f)

    def hamiltonian(t):
        return static + f * t * alpha_z

    def rhs(t, y):
        return (-1j * (hamiltonian(t) @ y.reshape(4, 2))).ravel()

    sea = np.linalg.eigh(hamiltonian(-t_end))[1][:, :2]
    out = np.linalg.eigh(hamiltonian(t_end))[1][:, 2:]
    sol = solve_ivp(rhs, (-t_end, t_end), sea.astype(complex).ravel(),
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    t_eval=[t_end])
    assert sol.success
    final = sol.y[:, -1].reshape(4, 2)
    assert np.allclose(final.conj().T @ final, np.eye(2), atol=1e-6)
    return np.linalg.svd(out.conj().T @ final, compute_uv=False) ** 2


print("Four-component Dirac equation, momenta in units of mc")
for f, px, py, k in [(1.0, 0.0, 0.0, 0.0), (1.0, 0.4, 0.3, 0.0),
                     (2.0, 0.4, 0.3, 3.0)]:
    numeric = dirac_transfer(f, px, py, k)
    formula = np.exp(-np.pi * (1 + px**2 + py**2) / f)
    # the finite time window leaves an error of order sqrt(N)/tau^3
    assert np.all(abs(numeric - formula) < 3e-5)
    print(f" F/Fc={f:.1f} p_perp={np.hypot(px, py):.1f} k={k:.1f}: "
          f"spins {numeric[0]:.5f} {numeric[1]:.5f}, "
          f"formula {formula:.5f}")


# ---------- parabolic cylinder solution ----------
def cylinder_d(nu, z):
    """D_nu(z) from its definition by confluent hypergeometric functions."""
    even = mp.hyp1f1(-nu / 2, mp.mpf(1) / 2, z * z / 2)
    odd = mp.hyp1f1((1 - nu) / 2, mp.mpf(3) / 2, z * z / 2)
    return (mp.power(2, nu / 2) * mp.sqrt(mp.pi) * mp.exp(-z * z / 4)
            * (even * mp.rgamma((1 - nu) / 2)
               - mp.sqrt(2) * z * odd * mp.rgamma(-nu / 2)))


def spinor(lam, tau):
    lam, tau = mp.mpf(lam), mp.mpf(tau)
    nu, z = -1j * lam / 2, -mp.mpc(1, 1) * tau
    norm = mp.exp(-mp.pi * lam / 8)
    a = norm * cylinder_d(nu, z)
    b = (-mp.sqrt(lam / 2) * mp.expjpi(mp.mpf(1) / 4) * norm
         * cylinder_d(nu - 1, z))
    return a, b


def positive_weight(lam, tau):
    """Weight of the instantaneous positive-energy state."""
    a, b = spinor(lam, tau)
    g = mp.sqrt(lam)
    energy = mp.sqrt(mp.mpf(tau)**2 + lam)
    u, v = tau + energy, g
    return float(abs(u * a + v * b)**2 / (u * u + v * v))


for lam in (0.5, 1.0, 2.0):
    root = mp.sqrt(lam)
    for tau in (-1.3, 0.4, 2.1):
        a, b = spinor(lam, tau)
        da = mp.diff(lambda x: spinor(lam, x)[0], tau)
        db = mp.diff(lambda x: spinor(lam, x)[1], tau)
        assert abs(1j * da - tau * a - root * b) < 1e-8
        assert abs(1j * db - root * a + tau * b) < 1e-8
        assert abs(abs(a)**2 + abs(b)**2 - 1) < 1e-12
    assert positive_weight(lam, -40) < 1e-8
    assert abs(positive_weight(lam, 40) - np.exp(-np.pi * lam)) < 2e-5

# contour 0 -> i*tau -> i*tau + infinity for D_(nu-1), and its saddle term
lam, tau = mp.mpf(1), mp.mpf(5)
nu, z = -1j * lam / 2, -mp.mpc(1, 1) * tau


def integrand(s):
    return mp.exp(-z * s - s * s / 2) * mp.power(s, -nu)


leg_up = mp.quad(lambda r: 1j * integrand(1j * r), [0, 0.1, 1, 3, tau])
leg_across = mp.quad(lambda x: integrand(x + 1j * tau),
                     [0, 2, 5, 8, 12, 17])
contour_value = (mp.exp(-z * z / 4) * mp.rgamma(1 - nu)
                 * (leg_up + leg_across))
direct_value = cylinder_d(nu - 1, z)
assert abs(contour_value - direct_value) < 1e-6 * abs(direct_value)
saddle = mp.sqrt(2 * mp.pi) * mp.exp(1j * tau**2) * mp.power(-z, -nu)
saddle_error = float(abs(leg_across / saddle - 1))
assert saddle_error < 0.03
assert abs(leg_up) < 2 / tau
print("Contour check at lambda=1, tau=5")
print(f" |first leg| = {float(abs(leg_up)):.4f}, "
      f"|second leg| = {float(abs(leg_across)):.4f}")
print(f" relative error of the saddle term = {saddle_error:.4f}")

print("Positive-energy weight through the crossing, lambda=1")
for tau in (-5, -1, 0, 1, 2, 5, 10, 40):
    print(f" tau={tau:4d}: weight {positive_weight(1.0, tau):.6f}")
print(f" limit exp(-pi) = {np.exp(-np.pi):.6f}")

# ---------- tunnelling exponent through the gap ----------
for lam in (0.7, 3.0):
    half = np.sqrt(lam)
    action = 2 * quad(lambda x: np.sqrt(max(lam - x * x, 0.0)),
                      -half, half)[0]
    assert abs(action - np.pi * lam) < 1e-6


# ---------- mode counting: fields of two durations ----------
def momentum_integrals(lam, durations, dt=0.01, dq=0.02, margin=12.0):
    """Integral over initial momentum of the final pair probability."""
    g = np.sqrt(lam)
    q = np.arange(-max(durations) - margin, margin, dq)
    energy = np.sqrt(q * q + lam)
    length = np.sqrt(g * g + (q + energy)**2)
    a = (-g / length).astype(complex)
    b = ((q + energy) / length).astype(complex)
    marks = {int(round(d / dt)): d for d in durations}
    result = {}
    for step in range(1, max(marks) + 1):
        p = q + (step - 0.5) * dt
        energy = np.sqrt(p * p + lam)
        cosine = np.cos(energy * dt)
        sine = -1j * np.sin(energy * dt) / energy
        a, b = (cosine * a + sine * (p * a + g * b),
                cosine * b + sine * (g * a - p * b))
        if step in marks:
            p = q + step * dt
            energy = np.sqrt(p * p + lam)
            weight = (abs((p + energy) * a + g * b)**2
                      / ((p + energy)**2 + g * g))
            result[marks[step]] = weight.sum() * dq
    return [result[d] for d in durations]


short, long_ = momentum_integrals(1.0, (20.0, 30.0))
growth = (long_ - short) / 10.0
# switching edges add a constant; only the growth with duration is tested
assert abs(growth / np.exp(-np.pi) - 1) < 2e-3
print("Mode counting, lambda=1, scaled durations 20 and 30")
print(f" momentum integrals {short:.5f} and {long_:.5f}")
print(f" growth per unit duration {growth:.6f}")


# ---------- rates per volume ----------
def rates_by_quadrature(f):
    """Pair rate and vacuum decay rate per volume, natural units."""
    def number(p):
        return np.exp(-np.pi * (1 + p * p) / f)
    top = 8 * np.sqrt(f)
    factor = 2 * f / (2 * np.pi)**3
    pairs = quad(lambda p: 2 * np.pi * p * number(p), 0, top,
                 epsabs=0, epsrel=1e-10)[0]
    decay = quad(lambda p: -2 * np.pi * p * np.log1p(-number(p)), 0, top,
                 epsabs=0, epsrel=1e-10)[0]
    return factor * pairs, factor * decay


m, c, hbar, e = const.m_e, const.c, const.hbar, const.e
critical = m**2 * c**3 / (e * hbar)
compton = hbar / (m * c)
atomic_field = const.physical_constants["atomic unit of electric field"][0]
assert abs(critical / atomic_field * const.alpha**3 - 1) < 1e-7
assert abs(critical / 1.32e18 - 1) < 0.005


def pair_rate(field):
    return ((e * field)**2 / (4 * np.pi**3 * hbar**2 * c)
            * np.exp(-np.pi * critical / field))


print("Critical field")
print(f" Fc = {critical:.5e} V/m")
print(f" Fc = {critical / atomic_field:.5e} atomic units")
print(f" reduced Compton length = {compton:.5e} m")
print(f" rest energy = {m * c**2 / e / 1e3:.3f} keV")

print("F/Fc, F (V/m), N at p_perp=0, pair rate w and")
print("vacuum decay rate (both in 1/(m^3 s)), ratio decay/w")
for f in (0.05, 0.1, 0.5, 1.0):
    pairs, decay = rates_by_quadrature(f)
    series = sum(np.exp(-n * np.pi / f) / n**2 for n in range(1, 60))
    decay_formula = f**2 / (4 * np.pi**3) * series
    to_si = c / compton**4
    w = pair_rate(f * critical)
    assert abs(pairs * to_si / w - 1) < 1e-7
    assert abs(decay / decay_formula - 1) < 1e-7
    print(f" {f:.2f} {f * critical:.3e} {np.exp(-np.pi / f):.3e} "
          f"{w:.3e} {decay * to_si:.3e} {decay / pairs:.5f}")

# ---------- worked example at one tenth of the critical field ----------
f = 0.1
gap_length = 2 * m * c**2 / (e * f * critical)
top = 8 * np.sqrt(f)
moments = [quad(lambda p: p**n * np.exp(-np.pi * p * p / f), 0, top,
                epsabs=0, epsrel=1e-10)[0] for n in (1, 3)]
spread = np.sqrt(moments[1] / moments[0])
assert abs(spread - np.sqrt(f / np.pi)) < 1e-7
print("At F = 0.1 Fc")
print(f" gap length 2mc^2/(eF) = {gap_length:.4e} m")
print(f" rms transverse momentum = {spread:.4f} mc")

volume, duration = 1e-18, 1e-15
one_pair = brentq(lambda x: np.log(pair_rate(x * critical)
                                   * volume * duration), 0.02, 1.0)
assert abs(pair_rate(one_pair * critical) * volume * duration - 1) < 1e-6
print("One pair on average (constant-field rate, switching pairs left out)")
print(f" volume = {volume:.1e} m^3, duration = {duration:.1e} s")
print(f" F/Fc = {one_pair:.5f}, F = {one_pair * critical:.4e} V/m")
halved = pair_rate(one_pair * critical / 2) * volume * duration
print(f" mean pair number at half that field = {halved:.3e}")

print("success")
```

Running it gives:

```
Four-component Dirac equation, momenta in units of mc
 F/Fc=1.0 p_perp=0.0 k=0.0: spins 0.04321 0.04321, formula 0.04321
 F/Fc=1.0 p_perp=0.5 k=0.0: spins 0.01971 0.01971, formula 0.01970
 F/Fc=2.0 p_perp=0.5 k=3.0: spins 0.14037 0.14037, formula 0.14037
Contour check at lambda=1, tau=5
 |first leg| = 0.0354, |second leg| = 1.6843
 relative error of the saddle term = 0.0055
Positive-energy weight through the crossing, lambda=1
 tau=  -5: weight 0.000004
 tau=  -1: weight 0.005565
 tau=   0: weight 0.064229
 tau=   1: weight 0.075298
 tau=   2: weight 0.040073
 tau=   5: weight 0.043472
 tau=  10: weight 0.043215
 tau=  40: weight 0.043214
 limit exp(-pi) = 0.043214
Mode counting, lambda=1, scaled durations 20 and 30
 momentum integrals 1.01707 and 1.44921
 growth per unit duration 0.043214
Critical field
 Fc = 1.32329e+18 V/m
 Fc = 2.57338e+06 atomic units
 reduced Compton length = 3.86159e-13 m
 rest energy = 510.999 keV
F/Fc, F (V/m), N at p_perp=0, pair rate w and
vacuum decay rate (both in 1/(m^3 s)), ratio decay/w
 0.05 6.616e+16 5.158e-28 1.402e+26 1.402e+26 1.00000
 0.10 1.323e+17 2.271e-14 2.469e+40 2.469e+40 1.00000
 0.50 6.616e+17 1.867e-03 5.075e+52 5.077e+52 1.00047
 1.00 1.323e+18 4.321e-02 4.698e+54 4.749e+54 1.01102
At F = 0.1 Fc
 gap length 2mc^2/(eF) = 7.7232e-12 m
 rms transverse momentum = 0.1784 mc
One pair on average (constant-field rate, switching pairs left out)
 volume = 1.0e-18 m^3, duration = 1.0e-15 s
 F/Fc = 0.06599, F = 8.7325e+16 V/m
 mean pair number at half that field = 5.281e-22
success
```
